# Why does an ion lower, and finally remove, the nucleation barrier of a metal vapour?

**Question.** I am modelling particle contamination from iron vapour in the cooling tail of a thermal N₂ plasma. For neutral droplets, classical nucleation theory gives me a barrier at every supersaturation $S>1$. How does the result change if each droplet forms around a singly charged ion? In particular, is there a stable small cluster, how much lower is the barrier, and is there a value of $S$ above which it disappears? My test case is 2000 K and $S=$ 50.

---

## Answer

The charge adds an energy that falls as $1/r$ when the droplet grows. This term favours growth most strongly at small radii, where surface tension opposes it. For $S$ between 1 and a finite limit $S_\text{max}$, charge against surface tension gives a minimum of the free energy, and surface tension against the bulk gain from condensation gives a maximum at a larger radius. The two merge at $S_\text{max}$.

### Premises

1. The droplet is a sphere of radius $r$, at the temperature $T$ of the gas. Its volume per atom $v$ and surface tension $\gamma$ depend on neither radius nor charge.
2. The metal vapour is an ideal gas at partial pressure $p$, with $S=p/p_\text{sat}(T)$. It is a large reservoir, so $S$ stays fixed while one droplet grows. The chemical potential of the condensed metal is taken as independent of pressure.
3. Nitrogen acts as a heat bath and does not react with the metal.
4. The droplet carries a fixed charge $q$, seeded by an ion of radius $r_0$. The surrounding gas has permittivity $\varepsilon_0$ and no space charge.

SI units are used, and $k$ is Boltzmann's constant.

### Step 1: bulk and surface terms

At $p_\text{sat}$ the vapour and the bulk condensed phase have equal chemical potentials. For an ideal gas, raising the pressure to $p$ adds $kT\ln(p/p_\text{sat})$. Each atom that condenses therefore changes the free energy by $-kT\ln S$. A sphere of radius $r$ holds $4\pi r^3/(3v)$ atoms and has area $4\pi r^2$, so the two neutral terms are

$$-\frac{4\pi r^3}{3v}\,kT\ln S+4\pi\gamma r^2 .$$

### Step 2: electrostatic term

First let the droplet be a dielectric of relative permittivity $\varepsilon_r$, with the ion at its centre. Gauss's law gives $D=q/(4\pi R^2)$ at distance $R$, both inside and outside the droplet. The energy density is $D^2/(2\varepsilon)$. Integrating over shells of volume $4\pi R^2\,dR$ outside the ion gives

$$U(r)=\frac{q^2}{8\pi\varepsilon_0}\left[\frac{1}{\varepsilon_r}\left(\frac1{r_0}-\frac1r\right)+\frac1r\right].$$

The bare ion has $U(r_0)=q^2/(8\pi\varepsilon_0r_0)$. The change on condensation is

$$U(r)-U(r_0)=\frac{q^2\kappa}{8\pi\varepsilon_0}\left(\frac1r-\frac1{r_0}\right),\qquad \kappa=1-\frac1{\varepsilon_r}.$$

A metal droplet is a conductor: its interior is free of field and the charge sits on its surface. The field energy is then $q^2/(8\pi\varepsilon_0r)$, which is the same expression with $\kappa=1$.

### Step 3: the equilibrium condition

The sum is

$$\Delta G(r)=-\frac{4\pi r^3}{3v}kT\ln S+4\pi\gamma r^2+\frac{q^2\kappa}{8\pi\varepsilon_0}\left(\frac1r-\frac1{r_0}\right)+C .$$

The constant $C$ accounts for the seed. If the ion is counted as a droplet of radius $r_0$, then $C$ is chosen so that $\Delta G(r_0)=0$. It does not depend on $r$ and cancels from every barrier below.

Differentiation gives

$$\frac{d\Delta G}{dr}=-\frac{4\pi r^2}{v}kT\ln S+8\pi\gamma r-\frac{q^2\kappa}{8\pi\varepsilon_0r^2}.$$

Setting this to zero and multiplying by $v/(4\pi r^2)$ yields Thomson's condition:

$$\boxed{kT\ln S=v\left[\frac{2\gamma}{r}-\frac{q^2\kappa}{32\pi^2\varepsilon_0r^4}\right]}$$

### Step 4: which solutions are stable?

Define a length $a$, a scaled radius $x$ and a scaled driving force $\lambda$:

$$a^3=\frac{q^2\kappa}{64\pi^2\varepsilon_0\gamma},\qquad x=\frac ra,\qquad \lambda=\frac{a\,kT\ln S}{2\gamma v}.$$

Apart from constants, $\Delta G=4\pi\gamma a^2\,g(x)$ with

$$g(x)=x^2+\frac2x-\frac{2\lambda}{3}x^3,\qquad g'(x)=2x^2\,[f(x)-\lambda],\qquad f(x)=\frac1x-\frac1{x^4}.$$

So $\Delta G$ rises where $f>\lambda$ and falls where $f<\lambda$. The slope of $f$ is

$$f'(x)=\frac{4-x^3}{x^5}.$$

Hence $f$ climbs from $-\infty$, crosses zero at $x=1$, peaks at $x=4^{1/3}$ and then decreases towards zero from above. The peak value is

$$\lambda_\text{max}=4^{-1/3}\left(1-\frac14\right)=\frac{3}{4^{4/3}} .$$

Three cases follow:

- **$S\le1$ ($\lambda\le0$).** There is one stationary point, a minimum at $x\le1$.
- **$0<\lambda<\lambda_\text{max}$.** There are two. The smaller, $x_s$, lies between $1$ and $4^{1/3}$; here $g'$ turns from negative to positive, so it is a minimum, the stable small cluster. The larger, $x_c>4^{1/3}$, is a maximum, the critical cluster.
- **$\lambda\ge\lambda_\text{max}$.** Nowhere is $g'$ positive, so growth meets no barrier.

Real clusters have $r\ge r_0$. The stable cluster is therefore larger than the ion if $r_0<r_s=ax_s$, which I assume in Step 5. If $r_0$ lies between $r_s$ and $r_c=ax_c$, the free energy rises from the bare ion onwards, and the ion itself is the starting state.

### Step 5: the barrier

At a stationary point $\lambda=1/x-1/x^4$. Inserting this in $g$ removes $\lambda$:

$$g=x^2+\frac2x-\frac23\left(x^2-\frac1x\right)=\frac{x^2}{3}+\frac{8}{3x}.$$

The barrier from the stable to the critical cluster is thus

$$\boxed{\Delta G^*=\frac{4\pi\gamma a^2}{3}\left[x_c^2-x_s^2+\frac8{x_c}-\frac8{x_s}\right]}$$

**It is lower than the neutral barrier.** Without charge, $f$ is replaced by $1/x$. The maximum then lies at $x=1/\lambda$, and the barrier measured from $r=0$ is

$$\Delta G^*_0=4\pi\gamma a^2\int_0^{1/\lambda}2x^2\left(\frac1x-\lambda\right)dx=\frac{4\pi\gamma a^2}{3\lambda^2}=\frac{16\pi\gamma^3v^2}{3(kT\ln S)^2}.$$

The charged barrier is the integral of $2x^2(f-\lambda)$ from $x_s$ to $x_c$, times the same prefactor. Its integrand is smaller, because $f<1/x$. Its interval lies inside the neutral one, because $\lambda=f(x_c)<1/x_c$ means $x_c<1/\lambda$. The neutral integrand is positive on its whole interval, so $\Delta G^*<\Delta G_0^*$.

**It falls with supersaturation.** Because $g'$ vanishes at both ends, shifts of $x_s$ and $x_c$ do not contribute to first order. What remains is the explicit dependence on $\lambda$:

$$\frac{d\Delta G^*}{d(kT\ln S)}=-\frac{4\pi(r_c^3-r_s^3)}{3v}=-(n_c-n_s),$$

where $n_c$ and $n_s$ are the numbers of atoms in the two clusters. The barrier decreases steadily, and it reaches zero when $x_s$ and $x_c$ merge at $4^{1/3}$.

### Step 6: the supersaturation that removes the barrier

The merging radius is $r_m=4^{1/3}a$. There the electrostatic term in Thomson's condition is one quarter of the surface term, so

$$\boxed{\ln S_\text{max}=\frac{3\gamma v}{2kT\,r_m},\qquad r_m^3=\frac{q^2\kappa}{16\pi^2\varepsilon_0\gamma}}$$

For $S\ge S_\text{max}$ every ion can grow without a barrier.

### Your case in numbers

I use a model metal in place of iron, with assumed surface tension $\gamma=$ 1.8 J/m² and assumed atomic volume $v=$ 0.013 nm³. The results belong to this model. The droplet conducts ($\kappa=1$) and carries $q=e$. The seed is a metal ion that counts as one atom, so $r_0=(3v/4\pi)^{1/3}=$ 0.146 nm.

At 2000 K and $S=$ 50 the scales are $a=$ 0.137 nm and $\lambda=$ 0.315, below $\lambda_\text{max}=$ 0.472. Solving $f(x)=\lambda$ gives $x_s=$ 1.16 and $x_c=$ 3.06.

| Quantity | Charged | Neutral |
|---|---|---|
| Radius at the minimum (nm) | 0.159 | none |
| Atoms at the minimum | 1.30 | none |
| Critical radius (nm) | 0.418 | 0.433 |
| Atoms in the critical cluster | 23.6 | 26.2 |
| Barrier as defined in Step 5 (units of $kT$) | 19.1 | 51.3 |
| Rise from the one-atom radius $r_0$ to the maximum (units of $kT$) | 18.9 | 37.7 |

The minimum lies between one and two atoms. If the formula is evaluated at whole atoms, the charged pair lies 0.417 $kT$ above the bare ion. In this model the "stable small cluster" is therefore the ion itself. The last row of the table uses that common starting size for both cases, and the charge still lowers the rise.

The barrier disappears at $r_m=$ 0.217 nm, for which

$S_\text{max}=$ 351.

So at your $S$ the model ion still faces a barrier, though a lower one than a neutral droplet. Once cooling has raised $S$ above the value of $S_\text{max}$ for the temperature reached, growth on the ions is barrier-free.